# Ion friction and dilute-impurity resistivity from a change of reference frame: verification in Python

```python
"""
Result under test: an ion with friction coefficient eta (force = -eta v) in a
free-electron gas of density n adds, at dilute density n_i, the resistivity
    delta_rho = n_i eta / (n^2 e^2)        (degenerate electrons).
Atomic units (hbar = m = e = 1) are used inside; results are converted to
practical units.  Symbols: kF Fermi wave number, sigma_tr transport cross-section,
Z impurity charge, alpha screening constant of V(r) = -Z exp(-alpha r)/r.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

A0 = sc.physical_constants["Bohr radius"][0]
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
V_AU = sc.physical_constants["atomic unit of velocity"][0]
T_AU = sc.physical_constants["atomic unit of time"][0]
M_PROTON = sc.m_p / sc.m_e
LMAX = 24
ELL = np.arange(LMAX + 1)[None, :]


def phase_shifts(k, Z, alpha):
    """Phase shifts by power series near the origin, then Numerov integration.
    The branch 0 < |delta| < pi holds for the potentials used here."""
    k = np.atleast_1d(np.asarray(k, float))[:, None]
    coef = [np.ones((k.shape[0], LMAX + 1))]
    for p in range(1, 21):
        s = sum(-2 * Z * (-alpha) ** j / factorial(j) * coef[p - 1 - j]
                for j in range(p))
        if p >= 2:
            s = s - k**2 * coef[p - 2]
        coef.append(s / (p * (p + 2 * ELL + 1)))

    def series(r):
        return r ** (ELL + 1.0) * sum(c * r**p for p, c in enumerate(coef))

    h, first, match1, match2 = 0.01, 30, 1800, 1950
    cent = ELL * (ELL + 1.0)

    def g(j):
        r = j * h
        return cent / r**2 - 2 * Z * np.exp(-alpha * r) / r - k**2

    u = series(first * h)
    g_now = g(first)
    y_old = (1 - h * h * g(first - 1) / 12) * series((first - 1) * h)
    y = (1 - h * h * g_now / 12) * u
    u1 = None
    for j in range(first, match2):
        y_new = 2 * y - y_old + h * h * g_now * u
        g_now = g(j + 1)
        u = y_new / (1 - h * h * g_now / 12)
        y_old, y = y, y_new
        if j + 1 == match1:
            u1 = u
    x1, x2 = k * match1 * h, k * match2 * h
    j1, j2 = x1 * spherical_jn(ELL, x1), x2 * spherical_jn(ELL, x2)
    n1, n2 = x1 * spherical_yn(ELL, x1), x2 * spherical_yn(ELL, x2)
    raw = np.arctan((u1 * j2 - u * j1) / (u1 * n2 - u * n1))
    sign = np.sign(Z)
    guard = 1e-3   # keeps tiny phases from jumping by pi through rounding
    return sign * (np.mod(sign * raw + guard, pi) - guard)


def sigma_transport(k, Z, alpha):
    k = np.atleast_1d(np.asarray(k, float))
    d = phase_shifts(k, Z, alpha)
    terms = (ELL[:, :-1] + 1) * np.sin(d[:, :-1] - d[:, 1:]) ** 2
    return 4 * pi / k**2 * terms.sum(axis=1)


def friedel_charge(Z, alpha):
    return 2 / pi * np.sum((2 * ELL + 1) * phase_shifts(kF, Z, alpha))


def sigma_born(k, Z, alpha):
    """Born transport cross-section by quadrature over the scattering angle."""
    c, w = np.polynomial.legendre.leggauss(80)
    q2 = 2 * np.atleast_1d(k)[:, None] ** 2 * (1 - c)
    dsigma = (2 * Z / (q2 + alpha**2)) ** 2
    return 2 * pi * np.sum(w * dsigma * (1 - c), axis=1)


def drift_force(u, sigma_function):
    """Force on a fixed ion from a Fermi sphere drifting at finite speed u."""
    x, w = np.polynomial.legendre.leggauss(24)
    k = kF + u * x
    mu0 = (k**2 + u**2 - kF**2) / (2 * k * u)
    return np.sum(u * w * k**4 * sigma_function(k) * (1 - mu0**2)) / (4 * pi**2)


def lab_force_born(v, Z, alpha, size=1500):
    """Energy loss per length of a moving ion: electron-hole pairs made in a
    Fermi sphere at rest, with Pauli blocking (golden rule)."""
    qmax = 2 * (kF + v)
    q = ((np.arange(size) + 0.5) * qmax / size)[:, None]
    mu = ((np.arange(size) + 0.5) / size)[None, :]
    omega = q * v * mu
    k_par = omega / q - q / 2
    filled = np.maximum(0, kF**2 - k_par**2)
    blocked = np.maximum(0, kF**2 - 2 * omega - k_par**2)
    pairs = (filled - blocked) / (4 * pi**2 * q)
    V = 4 * pi * Z / (q**2 + alpha**2)
    power = np.sum(q**2 * V**2 * omega * pairs) * qmax / size**2 / (2 * pi)
    return power / v


# ---------------- inputs of the example ----------------
r_s = 2.0
electrons_per_atom = 3
n_i_cm3 = 5e20
foil_um = 2.0
ion_keV = 1.0
J_A_cm2 = 1e5
V_lattice_eV = 0.5

n = 3 / (4 * pi * r_s**3)
kF = (3 * pi**2 * n) ** (1 / 3)
EF = kF**2 / 2
n_i = n_i_cm3 * 1e6 * A0**3

# ---------------- phase-shift solver and sum rule, weak-potential limit --------
a_test, z_test = 1.2, 0.01
pair = [sigma_transport(kF, s * z_test, a_test)[0] for s in (1, -1)]
assert abs(np.mean(pair) / sigma_born(kF, z_test, a_test)[0] - 1) < 2e-3
volume_V = quad(lambda r: 4 * pi * r * np.exp(-a_test * r), 0, 40)[0]
slope = (friedel_charge(z_test, a_test) - friedel_charge(-z_test, a_test)) / (2 * z_test)
assert abs(slope / (kF / pi**2 * volume_V) - 1) < 2e-3

# ---------------- proton potential fixed by the Friedel sum rule ---------------
alpha = brentq(lambda a: friedel_charge(1, a) - 1, 0.5, 2.0, xtol=1e-8)
delta = phase_shifts(kF, 1, alpha)[0]
sigma = sigma_transport(kF, 1, alpha)[0]
eta = n * kF * sigma


def sigma_proton(k):
    return sigma_transport(k, 1, alpha)


# transport cross-section from the scattering amplitude itself
amp_coef = (2 * ELL[0] + 1) * np.exp(1j * delta) * np.sin(delta) / kF


def dsigma(c):
    return np.abs(np.polynomial.legendre.legval(c, amp_coef)) ** 2


mu, w = np.polynomial.legendre.leggauss(60)
sigma_angle = 2 * pi * np.sum(w * (1 - mu) * dsigma(mu))
assert abs(sigma_angle / sigma - 1) < 1e-8

# friction from the full drifting sphere at small speed
u_small = 0.01 * kF
eta_force = drift_force(u_small, sigma_proton) / u_small
assert abs(eta_force / eta - 1) < 1e-3

# change of frame: moving ion (pairs, Pauli blocking) against drifting electrons
frame_ratio = []
for v in (0.02 * kF, 0.3 * kF):
    f_lab = lab_force_born(v, 1, alpha)
    f_ion = drift_force(v, lambda k: sigma_born(k, 1, alpha))
    frame_ratio.append(f_lab / f_ion)
    assert abs(f_lab / f_ion - 1) < 3e-3   # midpoint grid with kinks

# ---------------- resistivity from a discretized Boltzmann equation ------------
phi = 2 * pi * (np.arange(64) + 0.5) / 64
sin_mu = np.sqrt(1 - mu**2)
cos_gamma = (mu[:, None, None] * mu[None, :, None]
             + sin_mu[:, None, None] * sin_mu[None, :, None] * np.cos(phi))
kernel = dsigma(cos_gamma).sum(axis=2) * 2 * pi / 64 * w[None, :]
collision = n_i * kF * (np.diag(kernel.sum(axis=1)) - kernel)
charge, field = -1.0, 1.0
g_dist = np.linalg.lstsq(collision, charge * field * kF * mu, rcond=1e-10)[0]
current = charge * kF**2 / pi**2 * 0.5 * np.sum(w * mu * g_dist)
rho_unit = sc.hbar * A0 / sc.e**2 * 1e8          # micro-ohm cm
rho_boltzmann = field / current * rho_unit

eta_SI = eta_force * sc.hbar / A0**2
n_SI = n / A0**3
rho_friction = n_i_cm3 * 1e6 * eta_SI / (n_SI * sc.e) ** 2 * 1e8
assert abs(rho_friction / rho_boltzmann - 1) < 1e-3

# ---------------- upper bound when impurities are the only scatterers ----------
def gas_average(power):
    top = quad(lambda E: E ** (1.5 + power) * np.exp(-E), 0, 60)[0]
    return top / quad(lambda E: E**1.5 * np.exp(-E), 0, 60)[0]


classical_ratio = gas_average(-0.5) * gas_average(0.5)
assert abs(classical_ratio - 32 / (9 * pi)) < 1e-6

kT = sc.k * 300 / sc.e / HARTREE_EV
x, wx = np.polynomial.legendre.leggauss(80)
x, wx = 30 * x, 30 * wx
k_th = np.sqrt(2 * (EF + x * kT))
weight = wx * k_th**3 / np.cosh(x / 2) ** 2
weight /= weight.sum()
rate = k_th * sigma_proton(k_th)
thermal_excess = np.sum(weight * rate) * np.sum(weight / rate) - 1
assert -1e-10 < thermal_excess < 1e-3

# ---------------- sizes of neglected effects -----------------------------------
v_ion = sqrt(2 * ion_keV * 1e3 / HARTREE_EV / M_PROTON)
nonlinear = drift_force(v_ion, sigma_proton) / (eta * v_ion)
alpha_TF = sqrt(4 * kF / pi)
eta_TF = n * kF * sigma_transport(kF, 1, alpha_TF)[0]
eta_born = n * kF * sigma_born(kF, 1, alpha)[0]
alpha_vac = brentq(lambda a: friedel_charge(-3, a) + 3, 0.5, 1.6, xtol=1e-7)
vacancy_ratio = sigma_transport(kF, -3, alpha_vac)[0] / sigma
mfp_nm = 1 / (n_i * sigma) * A0 * 1e9

# share of the Fermi sphere close to Bragg planes of an fcc lattice
a_lat = (4 * electrons_per_atom / n) ** (1 / 3)
G_list = [np.array([i, j, l]) for i in (1, -1) for j in (1, -1) for l in (1, -1)]
G_list += [2 * s * np.eye(3)[i] for i in range(3) for s in (1, -1)]
pts = 200000
idx = np.arange(pts) + 0.5
cz = 1 - 2 * idx / pts
az = pi * (1 + sqrt(5)) * idx
sz = np.sqrt(1 - cz**2)
k_pts = kF * np.stack([sz * np.cos(az), sz * np.sin(az), cz], axis=1)
V_lat = V_lattice_eV / HARTREE_EV
near = np.zeros(pts, bool)
for G_int in G_list:
    G = 2 * pi / a_lat * G_int
    G_len = np.linalg.norm(G)
    hit = np.abs(k_pts @ G - G_len**2 / 2) < 2 * V_lat
    assert abs(hit.mean() / (2 * V_lat / (G_len * kF)) - 1) < 0.02
    near |= hit

# ---------------- printed numbers ----------------------------------------------
u_drift = J_A_cm2 * 1e4 / (n_SI * sc.e)
stopping = eta * v_ion * HARTREE_EV / (A0 * 1e9)
atomic_percent = 100 * n_i * electrons_per_atom / n
print(f"r_s (input) = {r_s:.1f} a0")
print(f"conduction electrons per atom (input) = {electrons_per_atom}")
print(f"electron density n = {n_SI*1e-6:.4e} cm^-3")
print(f"Fermi wave number = {kF/(A0*1e9):.3f} nm^-1")
print(f"Fermi energy = {EF*HARTREE_EV:.2f} eV")
print(f"Fermi velocity = {kF*V_AU:.3e} m/s")
print(f"proton density n_i (input) = {n_i_cm3:.1e} cm^-3")
print(f"protons per host atom = {atomic_percent:.3f} at.%")
print(f"screening length 1/alpha, Friedel = {A0*1e9/alpha:.4f} nm")
print(f"Friedel sum at that alpha = {friedel_charge(1, alpha):.6f}")
for l in range(4):
    print(f"phase shift l={l} = {delta[l]:.4f} rad")
print(f"sigma_tr, phase-shift sum = {sigma*(A0*1e9)**2:.5f} nm^2")
print(f"sigma_tr, angular integral = {sigma_angle*(A0*1e9)**2:.5f} nm^2")
print(f"eta = n hbar kF sigma_tr = {eta:.4f} hbar/a0^2")
print(f"eta from drifting sphere, u = 0.01 vF = {eta_force:.4f} hbar/a0^2")
print(f"eta in SI = {eta_SI:.3e} kg/s")
print(f"velocity decay time M/eta = {M_PROTON/eta*T_AU*1e15:.1f} fs")
print(f"proton energy (input) = {ion_keV:.1f} keV")
print(f"proton speed / Fermi velocity = {v_ion/kF:.3f}")
print(f"stopping power eta v = {stopping:.2f} eV/nm")
print(f"Born force, lab/ion frame, v=0.02 vF = {frame_ratio[0]:.5f}")
print(f"Born force, lab/ion frame, v=0.30 vF = {frame_ratio[1]:.5f}")
print(f"delta rho from eta = {rho_friction:.4f} micro-ohm cm")
print(f"delta rho from Boltzmann = {rho_boltzmann:.4f} micro-ohm cm")
print(f"delta rho per at.% = {rho_friction/atomic_percent:.4f} micro-ohm cm")
print(f"current density (input) = {J_A_cm2:.1e} A/cm^2")
print(f"electron drift speed = {u_drift:.4f} m/s")
print(f"wind force on one proton = {eta_SI*u_drift/sc.e*1e-9:.3e} eV/nm")
print(f"field due to protons = {rho_friction*1e-6*J_A_cm2:.4e} V/cm")
print(f"classical gas, constant sigma_tr, formula/true rho = {classical_ratio:.4f}")
print(f"thermal excess of formula at 300 K, proton scattering alone = {thermal_excess:.2e}")
print(f"force/(eta v) at the proton speed = {nonlinear:.4f}")
print(f"Thomas-Fermi screening length = {A0*1e9/alpha_TF:.4f} nm")
print(f"eta(Thomas-Fermi alpha)/eta = {eta_TF/eta:.3f}")
print(f"eta(Born, Friedel alpha)/eta = {eta_born/eta:.3f}")
print(f"n_i/n = {n_i/n:.2e}")
print(f"mean free path = {mfp_nm:.1f} nm")
print(f"kF times mean free path = {kF/(n_i*sigma):.0f}")
print(f"foil thickness (input) = {foil_um:.1f} um")
print(f"mean free path / foil thickness = {mfp_nm/(foil_um*1e3):.3f}")
print(f"vacancy (charge -3) / proton resistivity = {vacancy_ratio:.2f}")
print(f"lattice Fourier component (rough input) = {V_lattice_eV:.1f} eV")
print(f"share of Fermi sphere near Bragg planes = {near.mean():.3f}")
print("OK")
```

Running it gives:

```
r_s (input) = 2.0 a0
conduction electrons per atom (input) = 3
electron density n = 2.0138e+23 cm^-3
Fermi wave number = 18.133 nm^-1
Fermi energy = 12.53 eV
Fermi velocity = 2.099e+06 m/s
proton density n_i (input) = 5.0e+20 cm^-3
protons per host atom = 0.745 at.%
screening length 1/alpha, Friedel = 0.0422 nm
Friedel sum at that alpha = 1.000000
phase shift l=0 = 0.9186 rad
phase shift l=1 = 0.1414 rad
phase shift l=2 = 0.0302 rad
phase shift l=3 = 0.0074 rad
sigma_tr, phase-shift sum = 0.01980 nm^2
sigma_tr, angular integral = 0.01980 nm^2
eta = n hbar kF sigma_tr = 0.2025 hbar/a0^2
eta from drifting sphere, u = 0.01 vF = 0.2025 hbar/a0^2
eta in SI = 7.624e-15 kg/s
velocity decay time M/eta = 219.4 fs
proton energy (input) = 1.0 keV
proton speed / Fermi velocity = 0.208
stopping power eta v = 20.83 eV/nm
Born force, lab/ion frame, v=0.02 vF = 1.00000
Born force, lab/ion frame, v=0.30 vF = 1.00000
delta rho from eta = 0.3662 micro-ohm cm
delta rho from Boltzmann = 0.3662 micro-ohm cm
delta rho per at.% = 0.4916 micro-ohm cm
current density (input) = 1.0e+05 A/cm^2
electron drift speed = 0.0310 m/s
wind force on one proton = 1.475e-06 eV/nm
field due to protons = 3.6620e-02 V/cm
classical gas, constant sigma_tr, formula/true rho = 1.1318
thermal excess of formula at 300 K, proton scattering alone = 1.17e-05
force/(eta v) at the proton speed = 0.9873
Thomas-Fermi screening length = 0.0479 nm
eta(Thomas-Fermi alpha)/eta = 1.154
eta(Born, Friedel alpha)/eta = 0.530
n_i/n = 2.48e-03
mean free path = 101.0 nm
kF times mean free path = 1832
foil thickness (input) = 2.0 um
mean free path / foil thickness = 0.051
vacancy (charge -3) / proton resistivity = 1.34
lattice Fourier component (rough input) = 0.5 eV
share of Fermi sphere near Bragg planes = 0.304
OK
```
